# Hall density of two parallel electron layers with unequal mobilities

## Problem

A long Hall bar contains two electron layers, one above the other. Layer 1 is a fast channel and layer 2 a slow parasitic layer:

- \(n_1=n_2=1\times10^{12}\ \mathrm{cm^{-2}}\),
- \(\mu_1=8000\) and \(\mu_2=1000\ \mathrm{cm^2/(V\,s)}\).

The bar is \(W=100\ \mathrm{\mu m}\) wide and carries \(I=10\ \mathrm{\mu A}\) along \(x\). A field \(B=0.5\) T points along \(z\), normal to the layers. The layers exchange current easily, so both feel the same in-plane field \((E_x,E_y)\). Each layer has a single mobility, and transport is classical and ohmic.

The experimenter believes that there is one layer and converts the Hall voltage into a density accordingly.

**(a)** Show that in a weak field the reported density is about \(1.25\times10^{12}\ \mathrm{cm^{-2}}\), although \(2\times10^{12}\ \mathrm{cm^{-2}}\) electrons are present.

**(b)** Find the mobility that is reported with it, and the Hall voltage.

**(c)** Find a formula for the missing density. When does it vanish?

## Hints

1. Write the steady-state force balance for the mean electron velocity in one layer, and solve it for both current components.
2. No net current can leave through the sides of the bar. Does this make the transverse current vanish in each layer, or only in the sum?
3. The Hall field \(E_y\) is itself of first order in \(B\). Drop everything of second order.
4. For (c), put the difference between the true and reported densities over a common denominator and expand.

## Solution

### Currents in one layer

The electron charge is \(-e\), with \(e>0\). In the steady state, friction balances the electric and magnetic forces:

\[
\frac{m\mathbf v}{\tau}=-e(\mathbf E+\mathbf v\times\mathbf B)
\quad\Rightarrow\quad
\mathbf v=-\mu(\mathbf E+\mathbf v\times\mathbf B),\qquad \mu=\frac{e\tau}{m}.
\]

With \(\mathbf B\) along \(z\), \(\mathbf v\times\mathbf B=(v_yB,\,-v_xB,\,0)\). Writing \(b=\mu B\),

\[
v_x=-\mu E_x-b\,v_y,\qquad v_y=-\mu E_y+b\,v_x .
\]

Inserting the second equation into the first gives \(v_x=-\mu E_x+b\mu E_y-b^2v_x\), so

\[
v_x=-\frac{\mu(E_x-bE_y)}{1+b^2}.
\]

Putting this back into the second equation,

\[
v_y=\frac{-\mu E_y(1+b^2)-b\mu E_x+b^2\mu E_y}{1+b^2}=-\frac{\mu(E_y+bE_x)}{1+b^2}.
\]

The sheet current density is \(\mathbf J=-en\mathbf v\). With the sheet conductance \(s_i=en_i\mu_i\) of layer \(i\),

\[
J_{x,i}=\frac{s_i(E_x-b_iE_y)}{1+b_i^2},\qquad
J_{y,i}=\frac{s_i(E_y+b_iE_x)}{1+b_i^2}. \tag{1}
\]

For one layer alone, \(J_y=0\) requires \(E_y=-bE_x\), and then \(J_x=sE_x\). Hence \(|E_y|/(J_xB)=\mu/s=1/(en)\). This is the relation the experimenter uses, and it defines the reported density:

\[
n_H=\frac{J_xB}{e|E_y|}. \tag{2}
\]

### (a) The reported density

To first order in \(B\), equation (1) becomes \(J_{x,i}=s_iE_x\) and \(J_{y,i}=s_i(E_y+\mu_iBE_x)\). The sum of the transverse currents must vanish:

\[
E_y\sum_i s_i+BE_x\sum_i s_i\mu_i=0
\quad\Rightarrow\quad
E_y=-\mu_HBE_x,\qquad
\mu_H=\frac{\sum n_i\mu_i^2}{\sum n_i\mu_i}. \tag{3}
\]

The current along the bar is \(J_x=e\,E_x\sum n_i\mu_i\). Equation (2) then gives

\[
n_H=\frac{\sum n_i\mu_i}{\mu_H}=\frac{(n_1\mu_1+n_2\mu_2)^2}{n_1\mu_1^2+n_2\mu_2^2}. \tag{4}
\]

With the given values,

\[
n_H=10^{12}\,\frac{(8000+1000)^2}{8000^2+1000^2}\ \mathrm{cm^{-2}}
=\frac{81}{65}\times10^{12}\ \mathrm{cm^{-2}}
=1.246\times10^{12}\ \mathrm{cm^{-2}} .
\]

This is 62 % of the true total.

The reason lies in the weights. A layer enters the current as \(n\mu\) but the transverse drive as \(n\mu^2\), because a faster electron also feels a larger magnetic force. Layer 1 supplies 88.9 % of the current and 98.5 % of \(\sum n\mu^2\).

The layers do not have zero transverse current separately. From (3), layer \(i\) carries \(s_i(\mu_i-\mu_H)BE_x\), which is positive in the fast layer and negative in the slow one. Solving (1) at 0.5 T with all powers of \(b_i\) kept gives \(\pm3.4\) % of the current along the bar. In this model the loop closes through the barrier between the layers, near the edges of the bar; in a real device, contacts that touch both layers offer a second path.

### (b) Mobility and voltage

The zero-field sheet resistance is

\[
R_s=\frac{1}{e\sum n_i\mu_i}=\frac{1}{e\,(9\times10^{15}\ \mathrm{V^{-1}s^{-1}})}=693.5\ \Omega .
\]

The one-layer mobility is \(1/(en_HR_s)=\sum n_i\mu_i/n_H=\mu_H\), so

\[
\mu_H=\frac{65}{9}\times1000=7222\ \mathrm{cm^2/(V\,s)} .
\]

This is close to the mobility of the fast layer, so nothing in the pair \((n_H,\mu_H)\) looks wrong. Two measured numbers cannot reveal four unknowns.

Since \(J_x=I/W\), the Hall voltage is

\[
V_H=W|E_y|=\frac{IB}{en_H}=(10^{-5}\ \mathrm A)(500.9\ \Omega/\mathrm T)(0.5\ \mathrm T)=2.50\ \mathrm{mV}.
\]

### (c) The missing density

Let \(N=n_1+n_2\). Then

\[
N-n_H=\frac{(n_1+n_2)(n_1\mu_1^2+n_2\mu_2^2)-(n_1\mu_1+n_2\mu_2)^2}{n_1\mu_1^2+n_2\mu_2^2}.
\]

In the numerator the terms \(n_1^2\mu_1^2\) and \(n_2^2\mu_2^2\) cancel. What remains is \(n_1n_2(\mu_1^2+\mu_2^2-2\mu_1\mu_2)\), so

\[
N-n_H=\frac{n_1n_2(\mu_1-\mu_2)^2}{n_1\mu_1^2+n_2\mu_2^2}\ \ge 0. \tag{5}
\]

Here it equals \((49/65)\times10^{12}=0.754\times10^{12}\ \mathrm{cm^{-2}}\). With both layers occupied, it vanishes only if the mobilities are equal.

For equal densities \(n\) and \(x=\mu_2/\mu_1\), equation (4) reads

\[
n_H=n\,\frac{(1+x)^2}{1+x^2}=n\left(1+\frac{2x}{1+x^2}\right).
\]

A layer that cannot move (\(x\to0\)) is not counted, and an equally fast one (\(x=1\)) is counted fully. At \(x=1/8\) the slow layer adds \(16/65\), about a quarter of its electrons.

### A real structure

The numbers resemble a modulation-doped GaAs/AlGaAs structure at 300 K whose doped barrier also conducts. A channel with \(10^{12}\ \mathrm{cm^{-2}}\) and 8000 cm²/(V s) is roughly typical. The barrier's density and mobility vary widely between structures; the values here are round choices and describe strong parasitic conduction. The driving field \(J_xR_s=0.69\) V/cm gives the fast electrons a drift speed near \(6\times10^3\) cm/s, far below thermal speeds of order \(10^7\) cm/s, so ohmic transport is reasonable.

One assumption that clearly affects the result is the single mobility in layer 1. If mobility depends on energy, each energy group acts as a layer of its own in the sums above. Then \(n_1\mu_1^2\) becomes \(n_1\langle\mu^2\rangle=r_1n_1\mu_1^2\), where \(\mu_1=\langle\mu\rangle\) and the Hall factor is \(r_1=\langle\mu^2\rangle/\langle\mu\rangle^2\). It is at least 1, because a variance cannot be negative. The averages carry the weight \(E(-\partial f/\partial E)\), with \(f\) the Fermi function: the field disturbs the occupation in proportion to \(-\partial f/\partial E\), the squared velocity supplies \(E\), and the density of states in two dimensions is constant.

For \(m=0.067\,m_e\), the zero-temperature Fermi energy \(\pi\hbar^2n_1/m\) is 35.7 meV, against \(k_BT=25.9\) meV. The layer is therefore only moderately degenerate. Numerical integration, with the drift mobility held at 8000 cm²/(V s), gives:

- for \(\tau\propto E^{0.5}\): \(r_1=1.08\) and \(n_H=1.16\times10^{12}\ \mathrm{cm^{-2}}\);
- for \(\tau\propto E\): \(r_1=1.30\) and \(n_H=0.96\times10^{12}\ \mathrm{cm^{-2}}\), which is less than layer 1 alone contains.

These exponents are illustrations, not a calculation of scattering in GaAs. A second subband has a similar effect. Placed 50 meV above the first, with the same mass and half the mobility, it holds 19 % of layer 1 in thermal equilibrium. With the mean mobility again held fixed, \(n_H\) becomes \(1.19\times10^{12}\ \mathrm{cm^{-2}}\). Higher subbands are left out of this figure but are also occupied at 300 K: a self-consistent well at this density keeps roughly 25 to 37 % of layer 1 above the lowest subband, depending on the depletion charge, and half the mobility for all of these electrons would give 1.15 to \(1.18\times10^{12}\ \mathrm{cm^{-2}}\). The value 1.25 thus belongs to \(r_1=1\), and these corrections lower it by roughly 4 to 23 %.

## Variation 1: how weak is a weak field?

**Question.** Find \(n_H\) at any classical field. Is 0.5 T weak, given that \(\mu_1B=0.4\)?

**Solution.** Define \(A=\sum s_i/(1+b_i^2)\) and \(C=\sum s_ib_i/(1+b_i^2)\). Zero total transverse current in (1) gives \(E_y=-(C/A)E_x\). Then \(J_x=AE_x-CE_y=E_x(A^2+C^2)/A\), and (2) becomes

\[
\frac{1}{n_H(B)}=\frac{e}{B}\,\frac{C}{A^2+C^2}.
\]

The denominator follows from a complex sum:

\[
A+iC=\sum_i\frac{s_i}{1-ib_i}=\frac{s_1+s_2-i(s_1b_2+s_2b_1)}{(1-ib_1)(1-ib_2)} .
\]

Let \(P_1=\sum n_i\mu_i\), \(P_2=\sum n_i\mu_i^2\), \(q=\mu_1\mu_2\) and \(D=(1+b_1^2)(1+b_2^2)\). Since \(s_1b_2+s_2b_1=eNqB\),

\[
A^2+C^2=\frac{e^2(P_1^2+N^2q^2B^2)}{D},
\]

\[
C=\frac{s_1b_1+s_2b_2+b_1b_2(s_1b_2+s_2b_1)}{D}=\frac{eB(P_2+Nq^2B^2)}{D}.
\]

Divide numerator and denominator by \(P_1^2\), and set \(B_*=P_1/(Nq)\):

\[
\frac1{n_H(B)}=\frac{P_2+Nq^2B^2}{P_1^2+N^2q^2B^2}
=\frac1N+\frac{1/n_H(0)-1/N}{1+(B/B_*)^2}. \tag{6}
\]

The scale is \(B_*=5.6\) T, not \(1/\mu_1=1.25\) T. At 0.5 T the reported density is only 0.3 % above its zero-field value, so for this purpose the field is weak. This relies on a single mobility in each layer: with the energy-dependent mobilities considered above, the rise is 1.6 % for \(\tau\propto E^{0.5}\) and about 6 % for \(\tau\propto E\). The sheet resistance has risen by 1.2 % with single mobilities, and by 2.3 % and 5.4 % in the two energy-dependent cases.

For \(B\gg B_*\), \(n_H\to N\). Both layers then drift along the bar at the speed \(|E_y|/B\), whatever their mobility, and every electron counts equally. This limit is classical. The cyclotron energy \(\hbar eB/m\) is 0.86 meV at 0.5 T and would reach \(k_BT\) near 15 T, where \(B\) is less than three times \(B_*\).

If each layer has a single mobility, Hall data that reach fields comparable with \(B_*\) can still separate the layers. (At much lower fields the curvature of the Hall data gives only the combination \([1/n_H(0)-1/N]/B_*^2\), which is not enough by itself. The low-field magnetoresistance \(\Delta R_s/R_s=q(NP_2-P_1^2)B^2/P_1^2\) supplies the missing number, since the Hall combination divided by this coefficient of \(B^2\) equals \(1/(P_1B_*)\); but the Hall change to be resolved is only 0.3 % at 0.5 T.) A fit of (6) then gives \(n_H(0)\), \(N\) and \(B_*\), and the zero-field \(R_s\) gives \(P_1\). Hence \(P_2=P_1^2/n_H(0)\) and \(q=P_1/(NB_*)\) are known. Both mobilities satisfy \(\mu^2-S\mu+q=0\) with \(S=\mu_1+\mu_2\). Weighting this equation by \(n_i\) and summing gives \(P_2-SP_1+qN=0\), so \(S=(P_2+qN)/P_1\). In units of \(10^{12}\ \mathrm{cm^{-2}}\) and 1000 cm²/(V s), \(S=(65+8\times2)/9=9\). With \(q=8\), the roots are 8 and 1, as they should be.

A spread of mobilities within layer 1 spoils this separation, and a good fit does not rule it out. Take \(\tau\propto E^{0.5}\) as above and fit (6) by least squares to \(n_H\) at 60 equally spaced fields between 0.1 and 6 T. This gives \(N=1.77\times10^{12}\ \mathrm{cm^{-2}}\) and a slow-layer mobility of about 1600 cm²/(V s), instead of \(2\times10^{12}\) and 1000, although the fitted curve deviates from the data by only 0.6 % (rms). Other spacings or weightings of the data shift these values, with \(N\) between about 1.7 and \(1.9\times10^{12}\ \mathrm{cm^{-2}}\) and the slow mobility between about 1200 and 1900 cm²/(V s) in the cases tried.

## Variation 2: a barrier between the layers

**Question.** The layers are joined by a contact resistivity \(\rho_c\) (resistance times area). When do they share one Hall field?

**Solution.** Keep \(E_x\) common, work to first order in \(B\), and let the potentials \(\phi_i(y)\) differ. The transverse currents are \(J\) in layer 1 and \(-J\) in layer 2, so

\[
\phi_1'=\mu_1BE_x-\frac{J}{s_1},\qquad
\phi_2'=\mu_2BE_x+\frac{J}{s_2},\qquad
J'=-\frac{\phi_1-\phi_2}{\rho_c}.
\]

The last equation says that what layer 1 loses crosses the barrier. Differentiating it and inserting the first two,

\[
J''=\frac{J-J_\infty}{\lambda^2},\qquad
\lambda^2=\frac{\rho_c}{1/s_1+1/s_2},\qquad
J_\infty=\frac{(\mu_1-\mu_2)BE_x}{1/s_1+1/s_2}.
\]

No current leaves at \(y=\pm W/2\), hence

\[
J=J_\infty\left[1-\frac{\cosh(y/\lambda)}{\cosh(W/2\lambda)}\right].
\]

From (3), \(J_\infty/s_1=\mu_1-\mu_H\) and \(J_\infty/s_2=\mu_H-\mu_2\), each times \(BE_x\). Integrating \(\phi_i'\) across the bar gives the Hall voltage along layer \(i\):

\[
V_i=WBE_x\left[\mu_H+(\mu_i-\mu_H)\frac{2\lambda}{W}\tanh\frac{W}{2\lambda}\right].
\]

For \(\lambda\ll W\) both voltages agree and (4) holds. For \(\lambda\gg W\) the bracket tends to \(\mu_i\): each layer keeps its own Hall field, and probes that touch only one layer no longer read (4). The weighted mean \((s_1V_1+s_2V_2)/(s_1+s_2)\), however, equals \(\mu_HWBE_x\) for any \(\lambda\), because \(\sum s_i(\mu_i-\mu_H)=0\). To first order in \(B\), the potential \((s_1\phi_1+s_2\phi_2)/(s_1+s_2)\) obeys the equations of a single layer with mobility \(\mu_H\). If current and voltage contacts all touch both layers, as alloyed contacts usually do, (4) is therefore read whatever the barrier.

To estimate \(\rho_c\), let electrons cross thermally a barrier whose top lies \(\Phi=0.2\) eV above the chemical potential. Integrating \(e v_z\) over a Boltzmann distribution above the barrier gives the one-way current density \(j=em(k_BT)^2e^{-\Phi/k_BT}/(2\pi^2\hbar^3)\). A small voltage \(V\) changes one of the two opposing flows by the factor \(e^{eV/k_BT}\), so \(1/\rho_c=ej/(k_BT)\). This yields \(\rho_c=8\times10^{-5}\ \Omega\,\mathrm{cm^2}\) and \(\lambda=1.1\ \mathrm{\mu m}\), about 1 % of \(W\). The voltage along layer 1 would then be read as \(1.243\times10^{12}\ \mathrm{cm^{-2}}\), and that along layer 2 as \(1.27\times10^{12}\ \mathrm{cm^{-2}}\).

The sharing is good here, but in this estimate \(\lambda\) contains the factor \(e^{\Phi/2k_BT}\). A higher barrier, a colder sample or a narrower bar can undo the common Hall field, which changes the reading of probes that touch only one layer; tunnelling, left out here, would help the exchange.
